# The diffusive thermal length in copper at room temperature: a program that tests the result

```python
"""
Result under test: the diffusive thermal length
    L_T = sqrt(hbar D / (k_B T)),   D = v l / 3,
is about 11.5 nm for v = 1.57e6 m/s, l = 10 nm, T = 300 K.

Symbols: v speed, l mean free path, tau = l/v, D diffusion constant,
t_T = hbar/(k_B T) thermal time, u = time/t_T, y = distance/L_T,
C(u) thermal contrast of two paths whose durations differ by u,
W(y) mean of C over diffusive first-arrival times at distance y,
with the duration of the other path neglected.
"""
import numpy as np
from scipy.constants import hbar, k, e, m_e
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import erf

speed = 1.57e6          # m/s
mfp = 10e-9             # m
temperature = 300.0     # K
tau = mfp / speed
diffusion = speed * mfp / 3
thermal_time = hbar / (k * temperature)


def thermal_length(v, path, temp):
    return np.sqrt(hbar * v * path / (3 * k * temp))


length = thermal_length(speed, mfp, temperature)

# Random flights: exponential free times, isotropic new directions.
rng = np.random.default_rng(12345)


def mean_square_x(total_time, walkers=400000):
    """Mean square displacement along x in m^2, from simulated flights."""
    x = np.zeros(walkers)
    left = np.full(walkers, total_time)
    while np.any(left > 0):
        flight = np.minimum(rng.exponential(tau, walkers), left)
        x += speed * rng.uniform(-1, 1, walkers) * flight
        left -= flight
    return np.mean(x**2)


def finite_time_factor(t):
    """Ratio of the true mean square displacement to 2 D t."""
    return 1 - tau / t * (1 - np.exp(-t / tau))


msd_20 = mean_square_x(20 * tau)
msd_40 = mean_square_x(40 * tau)
diffusion_mc = (msd_40 - msd_20) / (2 * 20 * tau)
# The slope has a statistical error near 0.5 percent.
assert abs(diffusion_mc / diffusion - 1) < 0.02
length_mc = np.sqrt(diffusion_mc * thermal_time)
assert abs(length_mc * 1e9 - 11.5) < 0.2
assert abs(length * 1e9 - 11.5) < 0.05

factor = finite_time_factor(thermal_time)
factor_mc = mean_square_x(thermal_time) / (2 * diffusion * thermal_time)
assert abs(factor_mc / factor - 1) < 0.012


# Thermal contrast: Fermi-window average against the closed form.
def fermi_window(energy):
    return 1 / (4 * np.cosh(energy / 2)**2)


def contrast(u):
    return np.pi * u / np.sinh(np.pi * u)


def contrast_from_energy(u):
    return 2 * quad(lambda s: fermi_window(s) * np.cos(s * u),
                    0, 60, limit=300)[0]


for u in (0.2, 1.0, 2.0):
    assert abs(contrast_from_energy(u) - contrast(u)) < 1e-8

# Survival before first arrival: lattice diffusion with absorbing ends.
step = 0.05
points = int(round(9 / step)) - 1            # interior of [-8, 1]
start = int(round(8 / step)) - 1             # the point x = 0
generator = (np.diag(np.full(points, -2.0))
             + np.diag(np.ones(points - 1), 1)
             + np.diag(np.ones(points - 1), -1)) / step**2
for u in (0.5, 1.0):
    survival = expm(u * generator)[start].sum()
    # The lattice error is of order step squared.
    assert abs(survival - erf(1 / (2 * np.sqrt(u)))) < 1e-3


# Mean contrast by three roads: series, arrival times, energies.
def mean_contrast_series(y):
    a = (2 * np.arange(20000) + 1) * np.pi
    return np.sum(np.pi * y * np.exp(-y * np.sqrt(a)) / np.sqrt(a))


def mean_contrast_time(y):
    def integrand(u):
        arrival = y * np.exp(-y**2 / (4 * u)) / np.sqrt(4 * np.pi * u**3)
        return arrival * contrast(u)
    return (quad(integrand, 0, 1, limit=300)[0]
            + quad(integrand, 1, 20, limit=300)[0])


def mean_contrast_energy(y):
    def integrand(q):                         # energy = q squared
        z = y * q / np.sqrt(2)
        return 4 * q * fermi_window(q * q) * np.exp(-z) * np.cos(z)
    return quad(integrand, 0, 8, limit=300)[0]


for y in (0.5, 1.0, 2.0, 3.0):
    series = mean_contrast_series(y)
    assert abs(series - mean_contrast_time(y)) < 1e-7
    assert abs(series - mean_contrast_energy(y)) < 1e-7

# Far decay: remove the prefactor y, then compare the logarithmic slope.
far_slope = -np.log(mean_contrast_energy(6.0) / 6
                    / (mean_contrast_energy(5.0) / 5))
assert abs(far_slope / np.sqrt(np.pi) - 1) < 0.01

# Effects outside the model, with rough typical copper values.
phonon_mfp = 39e-9
phonon_time = phonon_mfp / speed
phase_length = np.sqrt(diffusion * phonon_time)
phase_survival = np.exp(-thermal_time / phonon_time)
surface_speed = 1.1e6
fermi_energy = 0.5 * m_e * speed**2
diffusion_change = k * temperature / (2 * fermi_energy)
kf_l = m_e * speed * mfp / hbar
ballistic = hbar * speed / (k * temperature)
assert abs(np.sqrt(mfp * ballistic / 3) / length - 1) < 1e-12

print(f"Speed v: {speed:.3g} m/s")
print(f"Mean free path l: {mfp*1e9:.1f} nm")
print(f"Temperature T: {temperature:.0f} K")
print(f"Thermal energy k_B T: {k*temperature/e*1e3:.2f} meV")
print(f"Collision time tau: {tau*1e15:.2f} fs")
print(f"Diffusion constant D: {diffusion*1e4:.2f} cm2/s")
print(f"D from random flights: {diffusion_mc*1e4:.2f} cm2/s")
print(f"Thermal time t_T: {thermal_time*1e15:.2f} fs")
print(f"Thermal length L_T: {length*1e9:.2f} nm")
print(f"L_T from random-flight D: {length_mc*1e9:.2f} nm")
print(f"L_T with 2 pi convention: {length/np.sqrt(2*np.pi)*1e9:.2f} nm")
print(f"Ballistic length hbar v/(k_B T): {ballistic*1e9:.2f} nm")
print(f"Ratio L_T/l: {length/mfp:.3f} (no unit)")
print(f"Ratio t_T/tau: {thermal_time/tau:.2f} (no unit)")
print(f"Rms x displacement if diffusive: {np.sqrt(2)*length*1e9:.2f} nm")
print(f"Finite-time factor at t_T, formula: {factor:.4f} (no unit)")
print(f"Finite-time factor, random flights: {factor_mc:.4f} (no unit)")
print(f"L_T times root of that factor: {length*np.sqrt(factor)*1e9:.2f} nm")
print(f"Contrast C at t_T, formula: {contrast(1.0):.4f} (no unit)")
print(f"Contrast C, energy integral: {contrast_from_energy(1.0):.4f} (no unit)")
for y in (1.0, 2.0, 3.0):
    print(f"Mean contrast W at {y:.0f} L_T: "
          f"{mean_contrast_series(y):.4f} (no unit)")
print(f"Far decay length of W, L_T/sqrt(pi): {length/np.sqrt(np.pi)*1e9:.2f} nm")
print(f"Far slope from y = 5 to 6: {far_slope:.4f} per L_T")
print(f"Square root of pi: {np.sqrt(np.pi):.4f} (no unit)")
print(f"Rough phonon mean free path: {phonon_mfp*1e9:.0f} nm")
print(f"Rough phonon scattering time: {phonon_time*1e15:.1f} fs")
print(f"Phonon-limited coherence length: {phase_length*1e9:.1f} nm")
print(f"Phonon-free probability over t_T: {phase_survival:.2f} (no unit)")
print(f"Rough Fermi-surface mean speed: {surface_speed:.2g} m/s")
print(f"L_T with that speed, same l: "
      f"{thermal_length(surface_speed, mfp, temperature)*1e9:.1f} nm")
print(f"Free-electron Fermi energy: {fermi_energy/e:.2f} eV")
print(f"Change of D over k_B T, fixed l: {diffusion_change*100:.2f} percent")
print(f"Semiclassical parameter k_F l: {kf_l:.0f} (no unit)")
print(f"L_T at 378 K, same l: {thermal_length(speed, mfp, 378)*1e9:.2f} nm")
print(f"L_T at 4.2 K, same l: {thermal_length(speed, mfp, 4.2)*1e9:.1f} nm")
print(f"Ratio t_T/tau at 4.2 K: {hbar/(k*4.2)/tau:.0f} (no unit)")
print("verified")
```

Printed output:

```
Speed v: 1.57e+06 m/s
Mean free path l: 10.0 nm
Temperature T: 300 K
Thermal energy k_B T: 25.85 meV
Collision time tau: 6.37 fs
Diffusion constant D: 52.33 cm2/s
D from random flights: 51.97 cm2/s
Thermal time t_T: 25.46 fs
Thermal length L_T: 11.54 nm
L_T from random-flight D: 11.50 nm
L_T with 2 pi convention: 4.61 nm
Ballistic length hbar v/(k_B T): 39.97 nm
Ratio L_T/l: 1.154 (no unit)
Ratio t_T/tau: 4.00 (no unit)
Rms x displacement if diffusive: 16.32 nm
Finite-time factor at t_T, formula: 0.7544 (no unit)
Finite-time factor, random flights: 0.7575 (no unit)
L_T times root of that factor: 10.03 nm
Contrast C at t_T, formula: 0.2720 (no unit)
Contrast C, energy integral: 0.2720 (no unit)
Mean contrast W at 1 L_T: 0.3764 (no unit)
Mean contrast W at 2 L_T: 0.1075 (no unit)
Mean contrast W at 3 L_T: 0.0264 (no unit)
Far decay length of W, L_T/sqrt(pi): 6.51 nm
Far slope from y = 5 to 6: 1.7731 per L_T
Square root of pi: 1.7725 (no unit)
Rough phonon mean free path: 39 nm
Rough phonon scattering time: 24.8 fs
Phonon-limited coherence length: 11.4 nm
Phonon-free probability over t_T: 0.36 (no unit)
Rough Fermi-surface mean speed: 1.1e+06 m/s
L_T with that speed, same l: 9.7 nm
Free-electron Fermi energy: 7.01 eV
Change of D over k_B T, fixed l: 0.18 percent
Semiclassical parameter k_F l: 136 (no unit)
L_T at 378 K, same l: 10.28 nm
L_T at 4.2 K, same l: 97.6 nm
Ratio t_T/tau at 4.2 K: 286 (no unit)
verified
```
